**Saturation shifts of lower and upper polaritons**

For $N$ identical two-level emitters resonant with one cavity mode, each lower polariton present shifts the line for adding another by $+\Omega/(4N)$ at leading order, and each upper polariton shifts its own line by $-\Omega/(4N)$. Here $\Omega=2g\sqrt N$ is the one-excitation Rabi splitting (`R` in the program) and $g$ is the coupling of one emitter. The program diagonalizes six individual emitters with two and three excitations and asserts the lowest and highest collective levels. It also asserts the lower level of one bright excitation added to one or two dark ones, with its multiplicity. It also asserts the self-shifts and cross-shifts with and without detuning, the mirror symmetry at resonance, the $1/N^2$ corrections, the detuning of largest blueshift and the classical limit. For $\Omega=0.2$ eV and $N=10^5$ the output gives 0.5 μeV per polariton. With 10000 lower polaritons the numerically diagonalized model gives a blueshift of 4.993 meV, against 5 meV from the linear law. In this rotating-wave model an upper-polariton probe of the same condensate shifts by only 0.333 meV, and to the blue. Counter-rotating terms, which the model omits, can change this probe shift considerably.

## Verification by program

```python
"""
Saturation shifts of polaritons in the resonant or detuned Tavis-Cummings model.

Result under test: n lower polaritons of N two-level emitters at resonance have
    E(n) = n*(w0 - R/2) + R*n*(n-1)/(8*N) + O(1/N^2),
and n upper polaritons have the mirror image about n*w0.
R = 2*g*sqrt(N) is the resonant one-excitation Rabi splitting, g the coupling
of one emitter, w0 the emitter frequency, detuning = cavity frequency - w0.
Levels from diagonalization are measured from n*w0, with hbar = 1; the two
one-excitation polariton energies printed in the worked example include w0.
Tests use R = 1; the worked example uses eV.
"""
from itertools import combinations
from math import comb, sqrt

import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def collective_levels(N, n, detuning=0.0, rabi=1.0, lowest=None):
    """Exact levels with n excitations in the symmetric (maximum-spin) sector."""
    g = rabi / (2 * sqrt(N))
    m = np.arange(min(n, N) + 1)              # number of excited emitters
    diagonal = detuning * (n - m).astype(float)
    k = m[:-1].astype(float)
    coupling = g * np.sqrt((n - k) * (k + 1) * (N - k))
    if lowest is None:
        return eigh_tridiagonal(diagonal, coupling, eigvals_only=True)
    return eigh_tridiagonal(diagonal, coupling, eigvals_only=True,
                            select='i', select_range=(0, lowest - 1))


def product_state_levels(N, n, rabi=1.0):
    """All resonant levels with n excitations, from individual emitters."""
    g = rabi / (2 * sqrt(N))
    states = [frozenset(c) for m in range(n + 1)
              for c in combinations(range(N), m)]
    index = {state: i for i, state in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    for state in states:
        photons = n - len(state)
        if photons > 0:
            for emitter in set(range(N)) - state:
                i, j = index[state], index[state | {emitter}]
                H[i, j] = H[j, i] = g * sqrt(photons)
    return np.linalg.eigvalsh(H)


def mixing(detuning, rabi=1.0):
    """Exciton amplitude s and photon amplitude size c of the lower polariton."""
    W = sqrt(detuning**2 + rabi**2)
    return sqrt((1 + detuning / W) / 2), sqrt((1 - detuning / W) / 2), W


def shift_constants(N, detuning, rabi=1.0):
    """Derived first-order constants K_L, K_U, K_LU."""
    s, c, W = mixing(detuning, rabi)
    return (rabi * c * s**3 / (2 * N), -rabi * s * c**3 / (2 * N),
            -rabi**2 * detuning / (2 * N * W**2))


# Individual emitters: collective ladder and dark sectors
small_N = 6
for n in (2, 3):
    full = product_state_levels(small_N, n)
    ladder = collective_levels(small_N, n)
    assert abs(full[0] - ladder[0]) < 1e-12
    assert abs(full[-1] - ladder[-1]) < 1e-12
    dark = n - 1                              # one bright excitation remains
    expected_level = -0.5 * sqrt(1 - 2 * dark / small_N)
    multiplicity = comb(small_N, dark) - comb(small_N, dark - 1)
    assert np.sum(np.abs(full - expected_level) < 1e-10) == multiplicity
two_level_exact = product_state_levels(small_N, 2)[0]
assert abs(two_level_exact + sqrt(1 - 1 / (2 * small_N))) < 1e-12

# Expectation value of the quartic term in an explicit n-polariton state
for detuning in (-0.7, 0.0, 0.5):
    N, n = 1000, 5
    s, c, W = mixing(detuning)
    for kind, (exciton, photon) in enumerate(((s, -c), (c, s))):
        psi = np.array([sqrt(comb(n, m)) * exciton**m * photon**(n - m)
                        for m in range(n + 1)])
        assert abs(psi @ psi - 1) < 1e-12
        element = sum(psi[m] * psi[m + 1] * sqrt((n - m) * (m + 1)) * m
                      for m in range(n))
        quartic = -2 * element / (4 * N)
        assert abs(quartic - shift_constants(N, detuning)[kind]
                   * n * (n - 1)) < 1e-13

# First-order self- and cross-shifts against exact levels
N, n = 100000, 3
for detuning in (-0.7, 0.0, 0.5):
    s, c, W = mixing(detuning)
    KL, KU, KLU = shift_constants(N, detuning)
    exact = collective_levels(N, n, detuning)
    for nU in range(n + 1):
        nL = n - nU
        bare = nL * (detuning - W) / 2 + nU * (detuning + W) / 2
        law = KL * nL * (nL - 1) + KU * nU * (nU - 1) + KLU * nL * nU
        assert abs(N * (exact[nU] - bare - law)) < 2e-4

# Mirror symmetry at resonance
mirror = collective_levels(50, 7)
assert np.allclose(mirror, -mirror[::-1], atol=1e-12)

# Next order in 1/N for a pure lower-polariton state
N = 20000
for n in range(2, 7):
    rest = collective_levels(N, n)[0] + n / 2 - n * (n - 1) / (8 * N)
    assert abs(rest * N**2 - n * (n - 1) / 64) < 2e-3

# An upper-polariton probe on n lower polaritons: no shift at order 1/N
N, n = 100000, 10
probe = collective_levels(N, n + 1)[1] - collective_levels(N, n)[0] - 0.5
assert abs(probe * N**2 / (5 * n * (n - 1) / 32) - 1) < 1e-2


# Detuning that maximizes the exact two-polariton blueshift
def negative_pair_shift(detuning):
    N = 10000
    return -N * (collective_levels(N, 2, detuning)[0]
                 - 2 * collective_levels(N, 1, detuning)[0])


best = minimize_scalar(negative_pair_shift, bounds=(-1, 3), method='bounded')
assert abs(best.x - 1 / sqrt(3)) < 1e-2
best_exciton_fraction = mixing(best.x)[0]**2
assert abs(best_exciton_fraction - 0.75) < 5e-3

# Classical limit: series and comparison with exact levels
nu = sp.symbols('nu', positive=True)
x_opt = (1 + nu - sp.sqrt(1 - nu + nu**2)) / 3
x_series = sp.series(x_opt, nu, 0, 7).removeO()
ratio = sp.expand(sp.expand((nu - x_series) * x_series * (1 - x_series))
                  / nu**2)
energy_series = sp.expand(-nu * sp.series(sp.sqrt(ratio), nu, 0, 4).removeO())
coefficients = [energy_series.coeff(nu, k) for k in range(1, 5)]
assert coefficients == [-sp.Rational(1, 2), sp.Rational(1, 8), 0,
                        -sp.Rational(1, 128)]
N = 2000
for filling in (0.1, 0.5):
    x = (1 + filling - sqrt(1 - filling + filling**2)) / 3
    classical = -sqrt((filling - x) * x * (1 - x))
    exact = collective_levels(N, int(round(filling * N)), lowest=1)[0] / N
    assert abs(exact - classical) < 0.2 / N   # quantum correction is O(1/N)

# Worked example
w0, R, N = 2.0, 0.2, 100000
hartree_eV = physical_constants['Hartree energy in eV'][0]
per_polariton = R / (4 * N)
print(f"emitter and cavity frequency: {w0:.1f} eV")
print(f"Rabi splitting R: {R:.1f} eV")
print(f"number of emitters N: {N}")
print(f"single-emitter coupling g: {1e3 * R / (2 * sqrt(N)):.4f} meV")
print(f"lower polariton, one excitation: {w0 - R / 2:.2f} eV")
print(f"upper polariton, one excitation: {w0 + R / 2:.2f} eV")
print(f"line shift per polariton R/(4N): {1e6 * per_polariton:.4f} micro-eV")
print(f"  the same: {per_polariton / hartree_eV:.4e} hartree")
pair = collective_levels(N, 2, rabi=R)
print(f"exact shift, second lower polariton: {1e6 * (pair[0] + R):.4f} micro-eV")
print(f"exact shift, second upper polariton: {1e6 * (pair[-1] - R):.4f} micro-eV")
assert abs((pair[0] + R) / per_polariton - 1) < 1e-4
assert abs((pair[-1] - R) / per_polariton + 1) < 1e-4

for n in (1000, 10000):
    ground = collective_levels(N, n, rabi=R, lowest=1)[0]
    above = collective_levels(N, n + 1, rabi=R, lowest=2)
    exact_shift = above[0] - ground + R / 2
    linear_shift = per_polariton * n
    upper_probe = above[1] - ground - R / 2
    mean_shift = ground / n + R / 2
    assert abs(exact_shift / linear_shift - 1) < 2e-3
    assert abs(mean_shift / (linear_shift / 2) - 1) < 3e-3
    print(f"n = {n} lower polaritons, n/N = {n / N:.2f}:")
    print(f"  linear-law blueshift: {1e3 * linear_shift:.5f} meV")
    print(f"  exact blueshift: {1e3 * exact_shift:.5f} meV")
    print(f"  exact/linear - 1: {100 * (exact_shift / linear_shift - 1):.4f} %")
    print(f"  exact mean energy shift per polariton: {1e3 * mean_shift:.5f} meV")
    print(f"  exact shift of upper-polariton probe: {1e3 * upper_probe:.5f} meV")

dark = 1000
dark_shift = R / 2 * (1 - sqrt(1 - 2 * dark / N))
print(f"inward line shift, {dark} dark excitations: {1e3 * dark_shift:.5f} meV")
for detuning in (-0.1, 0.1):
    s, c, W = mixing(detuning, R)
    KL, KU, KLU = shift_constants(N, detuning, R)
    two = collective_levels(N, 2, detuning, R)
    one = collective_levels(N, 1, detuning, R)
    exact_L, exact_U = two[0] - 2 * one[0], two[-1] - 2 * one[-1]
    assert abs(exact_L / (2 * KL) - 1) < 1e-3
    assert abs(exact_U / (2 * KU) - 1) < 1e-3
    print(f"detuning {detuning:+.1f} eV:")
    print(f"  exciton fraction of lower polariton: {s**2:.4f}")
    print(f"  lower shift per polariton 2K_L: {2e6 * KL:.4f} micro-eV")
    print(f"  upper shift per polariton 2K_U: {2e6 * KU:.4f} micro-eV")
    print(f"  cross-shift K_LU: {1e6 * KLU:.4f} micro-eV")
print(f"best detuning for lower blueshift: {best.x:.3f} R")
print(f"exciton fraction there: {best_exciton_fraction:.3f}")
print("six emitters, two excitations, lowest level: "
      f"{two_level_exact:.6f} R")
print("classical energy coefficients of nu^1..nu^4, in R: "
      + ", ".join(str(value) for value in coefficients))
print("OK")
```

It prints:

```
emitter and cavity frequency: 2.0 eV
Rabi splitting R: 0.2 eV
number of emitters N: 100000
single-emitter coupling g: 0.3162 meV
lower polariton, one excitation: 1.90 eV
upper polariton, one excitation: 2.10 eV
line shift per polariton R/(4N): 0.5000 micro-eV
  the same: 1.8375e-08 hartree
exact shift, second lower polariton: 0.5000 micro-eV
exact shift, second upper polariton: -0.5000 micro-eV
n = 1000 lower polaritons, n/N = 0.01:
  linear-law blueshift: 0.50000 meV
  exact blueshift: 0.49999 meV
  exact/linear - 1: -0.0011 %
  exact mean energy shift per polariton: 0.24975 meV
  exact shift of upper-polariton probe: 0.00314 meV
n = 10000 lower polaritons, n/N = 0.10:
  linear-law blueshift: 5.00000 meV
  exact blueshift: 4.99337 meV
  exact/linear - 1: -0.1326 %
  exact mean energy shift per polariton: 2.49811 meV
  exact shift of upper-polariton probe: 0.33295 meV
inward line shift, 1000 dark excitations: 1.00505 meV
detuning -0.1 eV:
  exciton fraction of lower polariton: 0.2764
  lower shift per polariton 2K_L: 0.2472 micro-eV
  upper shift per polariton 2K_U: -0.6472 micro-eV
  cross-shift K_LU: 0.4000 micro-eV
detuning +0.1 eV:
  exciton fraction of lower polariton: 0.7236
  lower shift per polariton 2K_L: 0.6472 micro-eV
  upper shift per polariton 2K_U: -0.2472 micro-eV
  cross-shift K_LU: -0.4000 micro-eV
best detuning for lower blueshift: 0.577 R
exciton fraction there: 0.750
six emitters, two excitations, lowest level: -0.957427 R
classical energy coefficients of nu^1..nu^4, in R: -1/2, 1/8, 0, -1/128
OK
```
